Orientation-averaged Born scattering by like-charge and donor-acceptor pairs

**Problem**

An electron of wave number k is scattered elastically by two fixed impurities a distance R apart. Their charge signs are Z₁ and Z₂, with +1 for an ionized donor and −1 for an ionized acceptor. The band is isotropic and parabolic with mass m. Screening is linear, so each impurity contributes independently to the potential energy

V(r) = −C Σⱼ Zⱼ exp(−κ|r−Rⱼ|)/|r−Rⱼ|,  C = e²/(4πε₀ε).

All directions of R are equally likely.

(a) In first Born approximation, find the factor F by which the orientation-averaged differential cross section of the pair exceeds that of one impurity.

(b) Compare like charges with a donor-acceptor pair at small angles. Does the contrast hold at every angle?

(c) Find the effect on mobility in an n-type GaAs channel treated as bulk. Take m = 0.067 electron masses, ε = 12.9, electron density n = 10¹⁸ cm⁻³, pair density N = 5×10¹⁷ cm⁻³ and R = 6 nm. Start at zero temperature, then consider 77 K.

**Hints**

1. Moving a potential multiplies its Fourier transform by a phase.
2. Electrons meet differently oriented pairs in separate events. Decide whether amplitudes or intensities should be averaged.
3. For small angles, expand in qR, where q is the wave-number transfer.
4. Momentum loss carries the weight 1−cosθ. Express it through q.

**Solution**

**One impurity.** Let q = k′−k, so that q = 2k sin(θ/2). The Born amplitude is

f = −[m/(2πħ²)] ∫ V(r) exp(−iq·r) d³r.

For an impurity at the origin, the angular integral gives 4π sin(qr)/(qr), and therefore

∫ exp(−κr) exp(−iq·r)/r d³r
= (4π/q) ∫₀^∞ exp(−κr) sin(qr) dr
= 4π/(q²+κ²).

The last step uses ∫₀^∞ exp(−κr) sin(qr) dr = q/(q²+κ²). The minus signs in f and V cancel:

f = Zg/(q²+κ²),  g = 2mC/ħ² = 2/a,

where a = ħ²/(mC) is the effective Bohr radius. The cross section is g²/(q²+κ²)² for either charge sign.

**Two impurities.** Put them at −R/2 and +R/2. Substituting r = Rⱼ+s in each Fourier integral produces the factor exp(−iq·Rⱼ). The one-impurity amplitude for Z = 1 is thus multiplied by

A = Z₁ exp(iq·R/2) + Z₂ exp(−iq·R/2).

Multiplying A by its complex conjugate gives

|A|² = Z₁² + Z₂² + Z₁Z₂[exp(iq·R)+exp(−iq·R)]
= Z₁² + Z₂² + 2Z₁Z₂ cos(q·R).

**Orientation average.** Each pair has one definite orientation, so intensities are averaged. Let c be the cosine of the angle between q and R. Random directions make c uniform between −1 and 1:

½ ∫₋₁¹ cos(qRc) dc = sin(qR)/(qR).

Since Zⱼ² = 1, the answer to (a) is

F± = 2[1 ± sin(qR)/(qR)],

with the upper sign for like charges and the lower for a donor-acceptor pair. Two independent impurities would give F = 2.

Averaging the amplitude first gives a result that depends on the origin. For like charges at θ = 60° in the example below, its square is 2.98 with the origin at the midpoint and 2.30 with the origin on one impurity. The correct factor is 3.03.

**Small angles.** With x = qR, sin x/x = 1 − x²/6 + x⁴/120 − …, so

F₊ = 4 − x²/3 + x⁴/60 − …,
F₋ = x²/3 − x⁴/60 + ….

When qR is small, the phase difference between the two scattered waves is small. Like charges then add in amplitude: the intensity is four times that of one impurity and twice that of two independent ones. Opposite charges cancel, leaving a dipole term proportional to (qR)².

The limit R→0 gives F₊ = 4 and F₋ = 0 at every angle, as for a double charge and no charge. For R→∞ at fixed nonzero q, both factors tend to 2.

The contrast does not hold at every angle. It vanishes at qR = π and reverses just beyond, where sin(qR) is negative. The strongest reversal follows from

d(sin x/x)/dx = (x cos x − sin x)/x² = 0, or tan x = x.

Its first positive root is x = 4.493, where F₊ = 1.57 and F₋ = 2.43.

**Numbers for the channel.** With two spin states, n = k_F³/(3π²), which gives k_F = 0.3094 nm⁻¹. The Fermi energy is E_F = ħ²k_F²/(2m) = 54.4 meV. Linear screening at long wavelength has κ² = 4πC dn/dE_F. Since dn/dk_F = k_F²/π² and dE_F/dk_F = ħ²k_F/m,

dn/dE_F = mk_F/(π²ħ²),
κ² = 4mCk_F/(πħ²) = 4k_F/(πa).

With a = 10.189 nm,

κ² = 4(0.3094)/(10.189π) = 0.0387 nm⁻²,

so κ = 0.1966 nm⁻¹ and the screening length is 5.09 nm.

At θ = 5°, qR = 0.162. The like pair has a cross section of 99.1 nm²/sr and the donor-acceptor pair 0.217 nm²/sr, against 2(24.84) = 49.7 nm²/sr for two independent impurities. The crossing lies at

θ = 2 arcsin[π/(2k_F R)] = 115.6°.

At 120° the order has reversed, but weakly: 0.710 nm²/sr for like charges and 0.743 nm²/sr for the donor-acceptor pair. The strongest reversal is out of reach, because backscattering gives qR = 2k_F R = 3.71.

**From angles to mobility.** The fractional loss of forward momentum is 1−cosθ = q²/(2k²). Differentiating q² = 2k²(1−cosθ) gives q dq = k² sinθ dθ, so the solid angle is 2πq dq/k². Hence

σ_m = (2π/k²) ∫₀^{2k} q [q²/(2k²)] g²F/(q²+κ²)² dq.

For one impurity, F = 1. Put u = q²+κ² and b = 4k²/κ²:

∫₀^{2k} q³/(q²+κ²)² dq = ½ ∫ (u−κ²)/u² du
= ½[ln u + κ²/u], from u = κ² to κ²+4k²,
= ½[ln(1+b) − b/(1+b)].

At k = k_F, b = 9.90 and the integral is 0.740. Thus

σ_m = (πg²/k_F⁴)(0.740) = 9.78 nm².

Two independent impurities have 19.57 nm². If pairs are placed independently of one another, the mean free path for momentum loss is

ℓ = 1/(Nσ_m) = 1/[(5×10⁻⁴ nm⁻³)(19.57 nm²)] = 102 nm.

Since τ = ℓ/v and v = ħk_F/m, the partial mobility is

μ = eτ/m = eℓ/(ħk_F) = 0.502 m²/Vs ≈ 5020 cm²/Vs.

Numerical integration with F± multiplies the independent σ_m by 1.364 for like pairs and 0.636 for donor-acceptor pairs. Their partial mobilities are 5019/1.364 ≈ 3680 cm²/Vs and 5019/0.636 ≈ 7900 cm²/Vs. The total cross section shows more contrast, with ratios 1.711 and 0.289, because it lacks the factor q²/(2k²) that reduces the small-angle contribution.

At R = 12 nm the total cross section of a like pair is still 1.37 times the independent value, but its momentum cross section is only 1.02 times. At larger separations the latter ratio dips just below 1, to 0.989 near 20 nm and 0.9985 at 24 nm, a slight reversal with no practical weight.

At 77 K the mobility is (e/m)⟨τ⟩. The average has weight E^{3/2}(−df/dE), where f is the Fermi function, and κ is recalculated at fixed density. The independent, like and donor-acceptor values become 5280, 3930 and 8140 cm²/Vs.

**Relation to a real channel.** The parameters are rough typical values for heavily doped GaAs. These are partial mobilities at fixed electron density, and the donor-acceptor value omits the donors that supply the electrons. Suppose 10¹⁸ cm⁻³ independent donors supply them. At zero temperature the two scattering rates add, giving

μ = 1/(1/7898 + 1/5019) ≈ 3070 cm²/Vs.

If the same acceptors and their partner donors were independent too, μ would be 5019/2 ≈ 2510 cm²/Vs. Pairing at 6 nm therefore raises the model mobility by about 22% at fixed impurity content.

A single fixed R is a strong idealization of ordinary doping. At 1 to 2×10¹⁸ impurities per cm³ the mean nearest-neighbour distance of random impurities is 5.5 to 4.4 nm, less than R, so the pairs are not isolated objects and the result describes an imposed correlation of positions at 6 nm. For donors placed independently at random, the like-pair value of 3680 returns to 5020 cm²/Vs in this model. The Born approximation also matters: phase shifts from the radial Schrödinger equation at k_F give a momentum cross section 1.20 times the Born value for one donor and 0.79 times for one acceptor. The correction for a close pair does not equal that for one impurity. Solving the two-centre Schrödinger equation by coupled partial waves, and comparing with the same impurities taken independently beyond Born, gives momentum cross-section ratios of about 1.19 for two donors, 1.36 for two acceptors and 0.65 for a donor-acceptor pair, and a pairing gain of about 19%. The pair ratios 1.364 and 0.636, and the 22% gain, are therefore first-Born results rather than precise predictions; for two donors the excess over independent impurities is roughly halved.

Other corrections are smaller or depend on use:
- Wave-number-dependent static screening raises the independent σ_m by about 6% but leaves the like-pair ratio at 1.36. F itself is unchanged, because the screening factor is common to both impurities.
- Nonparabolicity raises the mass at E_F by about 6%.
- A field of 0.65 kV/cm supplies the thermal energy k_BT at 77 K over one mean free path, so the low-field result should not be carried to strongly driven channels.
- At 300 K a 36 meV optical phonon mode has occupation 0.33, compared with 0.004 at 77 K. Impurity scattering alone then no longer represents the channel.

**Variation 1: remove the screening**

Set κ = 0 for the donor-acceptor pair. At small q,

dσ/dΩ = (g²/q⁴)(q²R²/3) = g²R²/(3q²).

The forward suppression relative to independent charges remains, but the cross section itself now diverges. Between two small cutoffs q₁ and q₂, the total cross section receives

(2π/k²) ∫ q g²R²/(3q²) dq = [2πg²R²/(3k²)] ln(q₂/q₁).

For the example this is about 70 nm² per decade, without limit as q₁→0. The screened pair has a finite total of 0.289 × 2 × 29.7 ≈ 17 nm². Momentum loss adds a factor q²/(2k²), which leaves ∫q dq, so the unscreened σ_m of the donor-acceptor pair is finite. For like charges F₊→4, and the corresponding integral ∫dq/q still diverges.

**Variation 2: does forward cancellation survive second order?**

Let U = 2mV/ħ². The second Born term contains U twice, joined by the outgoing wave −exp(iks)/(4πs), where s is the displacement between the two scattering points. For forward scattering,

f⁽²⁾ = [1/(16π²)] ∫ exp(iks−ik·s) K(s)/s d³s,
K(s) = ∫ U(r)U(r−s) d³r.

For one impurity, the transform of K is g²(4π)²/(q²+κ²)². Differentiating the transform of exp(−κr)/r with respect to κ shows that exp(−κr) has transform 8πκ/(q²+κ²)². Hence K(s) = 2πg² exp(−κs)/κ. The remaining integral has the one-impurity form with q→k and κ→κ−ik:

f₂ = [g²/(8πκ)] 4π/[k²+(κ−ik)²]
= g²/[2κ²(κ−2ik)].

Relative to the first-order forward amplitude f₁ = g/κ²,

|f₂/f₁| = 1/[a√(κ²+4k²)] = 0.151.

This term is even in charge, so donor and acceptor contributions add: 2f₂ alone would give a forward factor 4(0.151)² = 0.091. Scattering from one impurity and then the other adds Z₁Z₂[X(R)+X(−R)], where

X(R) = [g²/(8πκ)] ∫ exp(iks−ik·s−κ|s−R|)/s d³s.

As R→0, X→f₂ and the donor-acceptor sum vanishes, as it must for coincident opposite charges. At R = 6 nm, numerical integration and averaging of the intensity leave a factor of 0.011. The cancellation is therefore strong but incomplete.

First order reaches the same factor when (qR)²/3 = 0.011, at about 5.6°. Around and below that angle, the first-Born donor-acceptor cross section is unreliable in this example. The forward value is 0.011(g/κ²)² ≈ 0.28 nm²/sr, while first Born gives 0.77 nm²/sr at 10°, so the error need not be negligible just above 5.6°. The effect on mobility is limited by the small weight 1−cosθ there. The numerical output lists the remaining angles and separations.

Computed results

```
inputs: mass 0.067 m_e, permittivity 12.9, R 6.0 nm
electron density 1.00e+18, pairs 5.00e+17 cm^-3
effective Bohr radius 10.189 nm, g 0.1963 nm^-1
Fermi wave number 0.3094 nm^-1, Fermi energy 54.42 meV
kappa 0.1966 nm^-1, screening length 5.086 nm
largest qR = 2 kf R: 3.7124
crossing qR 3.14159, at q 0.5236 nm^-1
crossing angle 115.61 deg
strongest reversal qR 4.4934: F+ 1.5655, F- 2.4345
angle deg | q nm^-1 | qR | F+ | F- | dsigma/dOmega nm^2/sr:
  one impurity, like pair, donor-acceptor pair
   5 0.0270 0.1619 3.9913 0.0087 24.8359 99.1268 0.2168
  30 0.1601 0.9608 3.7062 0.2938 9.3182 34.5349 2.7381
  60 0.3094 1.8562 3.0339 0.9661 2.1342 6.4749 2.0619
  90 0.4375 2.6251 2.3763 1.6237 0.7279 1.7297 1.1819
 120 0.5358 3.2150 1.9544 2.0456 0.3631 0.7095 0.7427
 180 0.6187 3.7124 1.7089 2.2911 0.2169 0.3707 0.4969
wrong |mean amplitude|^2, like, 60 deg: midpoint origin 2.9756,
  origin on one impurity 2.3011
one impurity: total 29.715, momentum 9.784 nm^2
pair/two independent: R nm | total like, d-a | momentum like, d-a
  3.0 1.9118 0.0882 1.7866 0.2134
  6.0 1.7107 0.2893 1.3645 0.6355
 12.0 1.3721 0.6279 1.0232 0.9768
 24.0 1.1174 0.8826 0.9985 1.0015
partial mobility cm2/Vs: independent, like, donor-acceptor
  T = 0 K: 5019 3678 7898
  T = 77 K: 5283 3930 8143
    chemical potential 53.74 meV, kappa 0.1953 nm^-1, kT/EF 0.122
    optical phonon occupation 0.0044
  T = 300 K: 7622 6058 10540
    chemical potential 41.88 meV, kappa 0.1753 nm^-1, kT/EF 0.475
    optical phonon occupation 0.3306
Neglected effects:
full/Born momentum cross section: donor 1.200, acceptor 0.788
one-centre forward |f2/f1| 0.1512, f1 5.077 nm
forward F with second-order amplitude: like 4.753, d-a 0.0111
q-dependent screening: momentum ratio like 1.3587, d-a 0.6413
  independent momentum cross section times 1.0582
nonparabolic mass factor at EF 1.0613 (gap 1.5 eV)
kf*thickness/pi 4.92 for 50 nm channel
mean free path, independent 102.2 nm, kf*path 31.6
field giving kT(77 K) per path 0.649 kV/cm
optical phonon energy used 36 meV (rough)
```
